**Step of the thermodynamic factor at the Curie line of an alloy**

On entering the ferromagnetic phase, the thermodynamic factor Φ = x(1−x)/(k_B T) · ∂²g/∂x² drops by x(1−x)(ΔC/k_B)(Tc′/Tc)² in mean-field theory. Here x is the solute fraction, g the equilibrium free energy per atom, Tc′ the composition slope of the Curie temperature Tc, and ΔC the heat-capacity jump per atom. The program asserts this step by differentiating a numerically minimized Weiss free energy across composition and on cooling, and by a separate sextic Landau model with both signs of Tc′. It also asserts that a frozen magnetization gives almost no step, that the sixth-order term is needed for the slope below Tc, and that the quartic coefficient at fixed chemical potential changes sign between the two compositions examined. For the model alloy at x = 0.20 and Tc = 950 K, Φ falls from 0.609 to 0.396, and the tricritical point lies at x = 0.264 and 876 K. The output also sizes neglected effects: fluctuations turn the magnetic heat capacity into a peak at Tc, so in place of the plain mean-field step Φ shows a dip, which can be deeper than that step. The printed widths of the temperature range in which the fluctuation heat capacity exceeds the mean-field jump, 21 K for one spin component and 193 K for three, keep only the leading singular term and are too large. The full Gaussian lattice sum for the heat capacity, which the program does not evaluate, gives about 12 K and 50 K. The lattice coefficient of the leading term is asserted against a bcc lattice sum, while the estimates of short-range order and magnetic slowing are computed without a separate test. The printed effect of short-range order on the paramagnetic Φ is tiny because it changes sign close to x = 0.20; at x = 0.10 and the same temperature it is about −0.015. The magnetic slowing uses the Weiss magnetization, which rises more slowly below Tc than that of real iron, so its printed values do not carry over to iron.

## Numerical verification

```python
"""
Mean-field result under test: on entering the ferromagnetic phase of an alloy, the
thermodynamic factor Phi = x(1-x)/(kB T) * d2g/dx2 steps down by
    x(1-x) a^2 Tc'^2 / (2 B kB Tc) = x(1-x) (dC/kB) (Tc'/Tc)^2.
x: solute fraction; g: free energy per atom (eV); m: reduced magnetization;
Tc(x): Curie temperature, Tc' its slope; a(T-Tc)/2 and B/4: Landau
coefficients of m^2 and m^4; dC: heat-capacity jump per atom at fixed x.
The reference is a Weiss model with a fraction 1-x of spin-half atoms,
whose full free energy is minimized and differentiated numerically.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

kB = constants.k / constants.e          # eV/K
OMEGA = 0.10                            # regular-solution energy, eV
X0 = 0.20                               # solute fraction of the example
TC_PURE, TC_BEND = 1050.0, 2500.0       # K
Q_PARA, ALPHA = 2.6, 0.15               # rough iron-like diffusion values
Z = 8                                   # bcc nearest neighbours


def curie(x):
    return TC_PURE - TC_BEND * x**2


def curie_slope(x):
    return -2 * TC_BEND * x


def g_chem(x, T):
    mixing = x * np.log(x) + (1 - x) * np.log(1 - x)
    return OMEGA * x * (1 - x) + kB * T * mixing


def g_mag(x, T, m):
    entropy_cost = 0.5 * ((1 + m) * np.log1p(m) + (1 - m) * np.log1p(-m))
    return (1 - x) * kB * (-0.5 * curie(x) * m**2 + T * entropy_cost)


def m_eq(x, T):
    tc = curie(x)
    if tc <= T:
        return 0.0
    low = 0.5 * np.sqrt(3 * (tc - T) / T)
    return brentq(lambda m: np.tanh(tc * m / T) - m, low, 1.0)


def g_mag_eq(x, T):
    return g_mag(x, T, m_eq(x, T))


def second_central(f, x, h):
    return (f(x + h) - 2 * f(x) + f(x - h)) / h**2


def second_one_sided(f, x, h):
    """Second derivative from points x, x+h, x+2h, x+3h; h may be negative."""
    return (2*f(x) - 5*f(x + h) + 4*f(x + 2*h) - f(x + 3*h)) / h**2


def phi_from_curvature(curvature, x, T):
    return x * (1 - x) * curvature / (kB * T)


def phi_para(x, T):
    return 1 - 2 * OMEGA * x * (1 - x) / (kB * T)


def landau_jump(x):
    """Step of Phi from the Landau coefficients of the Weiss model."""
    T = curie(x)
    a, B = (1 - x) * kB, (1 - x) * kB * T / 3
    return -x * (1 - x) * a**2 * curie_slope(x)**2 / (2 * B * kB * T)


T0 = curie(X0)
slope0 = curie_slope(X0)
phi_p = phi_para(X0, T0)
jump = landau_jump(X0)
phi_f = phi_p + jump

# Paramagnetic factor against the curvature of the chemical free energy
curv_chem = second_central(lambda x: g_chem(x, T0), X0, 1e-3)
assert abs(phi_from_curvature(curv_chem, X0, T0) - phi_p) < 1e-4

# Step across the Curie line in composition, full Weiss free energy
curv_x = second_one_sided(lambda x: g_mag_eq(x, T0), X0, -1e-3)
jump_x = phi_from_curvature(curv_x, X0, T0)
assert abs(jump_x / jump - 1) < 1e-3

# Same step reached by cooling at fixed composition
T_near = T0 - 0.5
curv_T = second_central(lambda x: g_mag_eq(x, T_near), X0, 1e-4)
jump_T = phi_from_curvature(curv_T, X0, T_near)
assert abs(jump_T / jump - 1) < 1e-2    # 0.5 K away from the line

# Frozen magnetization: no step
m_frozen = m_eq(X0, T_near)
curv_frozen = second_central(lambda x: g_mag(x, T_near, m_frozen), X0, 1e-3)
step_frozen = phi_from_curvature(curv_frozen, X0, T_near)
assert abs(step_frozen) < 0.01 * abs(jump)

# Heat-capacity jump, and its link with the step of Phi
dC = -T0 * second_one_sided(lambda T: g_mag_eq(X0, T), T0, -1.0)
assert abs(dC / (1.5 * (1 - X0) * kB) - 1) < 1e-3
jump_from_dC = -X0 * (1 - X0) * (dC / kB) * (slope0 / T0)**2
assert abs(jump_from_dC / jump_x - 1) < 2e-3

# General sextic Landau model, composition-dependent coefficients,
# Curie temperature falling or rising with x (dimensionless numbers)
for s in (-0.6, 0.6):
    xg, c6 = 0.3, 0.3
    Tg = 1 + s * xg

    def g_sextic(x):
        A = (1 + 0.7 * x) * (Tg - (1 + s * x))
        B = 0.5 + 0.9 * x
        u = (-B + np.sqrt(B**2 - 4 * A * c6)) / (2 * c6)
        return A * u / 2 + B * u**2 / 4 + c6 * u**3 / 6

    numeric = second_one_sided(g_sextic, xg, np.sign(s) * 1e-3)
    predicted = -((1 + 0.7 * xg) * s)**2 / (2 * (0.5 + 0.9 * xg))
    assert numeric < 0 and abs(numeric / predicted - 1) < 1e-3


# Below the line: quartic theory and the sixth-order correction to the slope
def phi_weiss(T):
    curv = second_central(lambda x: g_mag_eq(x, T), X0, 1e-4)
    return phi_para(X0, T) + phi_from_curvature(curv, X0, T)


def phi_landau(T, sixth_order):
    th = T0 - T
    curv = -1.5 * kB / T * ((1 - X0) * (slope0**2 - 2 * TC_BEND * th)
                            - 2 * th * slope0)
    if sixth_order:
        curv += 5.4 * kB * (1 - X0) * th * slope0**2 / T**2
    return phi_para(X0, T) + phi_from_curvature(curv, X0, T)


err4 = abs(phi_landau(T0 - 10, False) - phi_weiss(T0 - 10))
err6 = abs(phi_landau(T0 - 10, True) - phi_weiss(T0 - 10))
assert err6 < 1e-3 and err4 > 3 * err6


# Quartic coefficient at fixed chemical potential
def quartic_fixed_mu(x, m=0.05):
    T = curie(x)
    mu = np.log(x / (1 - x)) * kB * T + OMEGA * (1 - 2 * x)

    def lowest(mm):
        res = minimize_scalar(
            lambda y: g_chem(y, T) + g_mag(y, T, mm) - mu * y,
            bounds=(x - 0.01, x + 0.01), method="bounded",
            options={"xatol": 1e-10})
        return res.fun
    return 4 * (lowest(m) - lowest(0.0)) / m**4


X_LOW = 0.29
ratios = {}
for x in (X0, X_LOW):
    B = (1 - x) * kB * curie(x) / 3
    ratios[x] = quartic_fixed_mu(x) / B
    expected = 1 + landau_jump(x) / phi_para(x, curie(x))
    assert abs(ratios[x] - expected) < 0.03
assert ratios[X0] > 0 > ratios[X_LOW]

x_tri = brentq(lambda x: phi_para(x, curie(x)) + landau_jump(x), X0, X_LOW)
T_tri = curie(x_tri)


# Global stability: smallest curvature of the full free energy on a grid
# of x, which blurs the step in curvature at the Curie line
def min_curvature(T):
    xs = np.linspace(0.005, 0.995, 199)
    g = np.array([g_chem(x, T) + g_mag_eq(x, T) for x in xs])
    return np.min(np.diff(g, 2)) / (xs[1] - xs[0])**2


curv_950, curv_900 = min_curvature(T0), min_curvature(900.0)
curv_low = min_curvature(curie(X_LOW))
assert curv_950 > 0 and curv_900 > 0 > curv_low

# Gaussian fluctuations on the bcc lattice: the coefficient of t^(-1/2)
# v = cube/2 and xi0^2 = (neighbour distance)^2/6, in cube-edge units
v_over_xi3 = 0.5 / (0.75 / 6)**1.5
coef = v_over_xi3 / (8 * np.pi)
c1 = np.cos((np.arange(120) + 0.5) * np.pi / 120)
gamma = c1[:, None, None] * c1[None, :, None] * c1[None, None, :]


def lattice_sum(t):
    return np.mean(1 / (1 + t - gamma)**2)


t_test = 0.004      # the difference removes the nonsingular constant
singular = lattice_sum(t_test / 4) - lattice_sum(t_test)
assert abs(singular * np.sqrt(t_test) / coef - 1) < 0.03
t_fluct = {n: (0.5 * n * coef / 1.5)**2 for n in (1, 3)}


# Chemical short-range order: pair approximation, minimized over unlike pairs
def g_pair(x):
    y = brentq(lambda p: 2 * np.log(p) - np.log(x - p) - np.log(1 - x - p)
               + 2 * OMEGA / (Z * kB * T0), 1e-9, min(x, 1 - x) - 1e-9)
    pairs = sum(p * np.log(p) for p in (x - y, 1 - x - y, y, y))
    sites = x * np.log(x) + (1 - x) * np.log(1 - x)
    return OMEGA * y + kB * T0 * (Z / 2 * pairs - (Z - 1) * sites)


phi_pair = phi_from_curvature(second_central(g_pair, X0, 1e-3), X0, T0)


# Magnetic slowing of atomic jumps: activation energy Q_PARA*(1+ALPHA*m^2)
def slowing(T):
    return np.exp(-ALPHA * Q_PARA * m_eq(X0, T)**2 / (kB * T))


th_equal = brentq(lambda th: slowing(T0 - th) - phi_f / phi_p, 0.1, 100)

print(f"Solute fraction x: {X0:.2f}")
print(f"Curie temperature at x = 0: {TC_PURE:.0f} K")
print(f"Coefficient of -x^2 in Tc: {TC_BEND:.0f} K")
print(f"Regular-solution energy: {OMEGA:.2f} eV")
print(f"Curie temperature at x: {T0:.1f} K")
print(f"Slope dTc/dx at x: {slope0:.1f} K")
print(f"kB*Tc: {kB*T0:.5f} eV")
print(f"Landau a: {(1-X0)*kB:.4e} eV/K")
print(f"Landau B at Tc: {(1-X0)*kB*T0/3:.5f} eV")
print(f"Phi, paramagnetic side: {phi_p:.4f}")
print(f"Step of Phi, Landau formula: {jump:.4f}")
print(f"Step of Phi, Weiss model across composition: {jump_x:.4f}")
print(f"Step of Phi, Weiss model 0.5 K below Tc: {jump_T:.4f}")
print(f"Step of Phi with frozen m, 0.5 K below Tc: {step_frozen:.1e}")
print(f"Phi, ferromagnetic side: {phi_f:.4f}")
print(f"Ratio Phi_ferro/Phi_para: {phi_f/phi_p:.4f}")
print(f"Heat-capacity jump per atom: {dC/kB:.4f} kB")
print(f"Heat-capacity jump: {dC/kB*constants.R:.2f} J/(mol K)")
print(f"Step of Phi from heat-capacity jump: {jump_from_dC:.4f}")
for th in (1, 10, 50):
    T = T0 - th
    print(f"{th} K below Tc: m = {m_eq(X0, T):.4f}, "
          f"Phi Weiss = {phi_weiss(T):.4f}")
    print(f"   Phi quartic = {phi_landau(T, False):.4f}, "
          f"with sixth order = {phi_landau(T, True):.4f}")
    print(f"   jump-rate factor from magnetic slowing = {slowing(T):.4f}")
print(f"Rough activation energy, paramagnetic: {Q_PARA:.1f} eV")
print(f"Rough relative magnetic increase at m = 1: {ALPHA:.2f}")
print(f"Slowing with the Weiss m equals the Phi ratio at {th_equal:.1f} K below Tc")
print(f"B*/B at fixed chemical potential, x = {X0:.2f}: {ratios[X0]:.4f}")
print(f"B*/B at fixed chemical potential, x = {X_LOW:.2f}: "
      f"{ratios[X_LOW]:.4f}")
print(f"Tricritical composition: {x_tri:.4f}")
print(f"Tricritical temperature: {T_tri:.1f} K")
print(f"Smallest d2g/dx2 on x grid at {T0:.0f} K: {curv_950:.4f} eV")
print(f"Smallest d2g/dx2 on x grid at 900 K: {curv_900:.4f} eV")
print(f"Smallest d2g/dx2 on x grid at {curie(X_LOW):.2f} K: {curv_low:.4f} eV")
print(f"bcc ratio v/xi0^3: {v_over_xi3:.3f}")
print(f"Fluctuation coefficient v/(8 pi xi0^3): {coef:.4f}")
for n in (1, 3):
    print(f"Leading-term fluctuation estimate, {n} spin component(s): "
          f"t = {t_fluct[n]:.4f}, width {t_fluct[n]*T0:.0f} K")
print(f"Paramagnetic Phi with short-range order: {phi_pair:.4f}")
print(f"Change of paramagnetic Phi by short-range order at this x: {phi_pair-phi_p:.1e}")
print("verified")
```

Printed output:

```
Solute fraction x: 0.20
Curie temperature at x = 0: 1050 K
Coefficient of -x^2 in Tc: 2500 K
Regular-solution energy: 0.10 eV
Curie temperature at x: 950.0 K
Slope dTc/dx at x: -1000.0 K
kB*Tc: 0.08186 eV
Landau a: 6.8939e-05 eV/K
Landau B at Tc: 0.02183 eV
Phi, paramagnetic side: 0.6091
Step of Phi, Landau formula: -0.2127
Step of Phi, Weiss model across composition: -0.2127
Step of Phi, Weiss model 0.5 K below Tc: -0.2123
Step of Phi with frozen m, 0.5 K below Tc: 2.7e-04
Phi, ferromagnetic side: 0.3964
Ratio Phi_ferro/Phi_para: 0.6507
Heat-capacity jump per atom: 1.2000 kB
Heat-capacity jump: 9.98 J/(mol K)
Step of Phi from heat-capacity jump: -0.2127
1 K below Tc: m = 0.0562, Phi Weiss = 0.3968
   Phi quartic = 0.3960, with sixth order = 0.3968
   jump-rate factor from magnetic slowing = 0.9851
10 K below Tc: m = 0.1770, Phi Weiss = 0.4011
   Phi quartic = 0.3931, with sixth order = 0.4014
   jump-rate factor from magnetic slowing = 0.8601
50 K below Tc: m = 0.3889, Phi Weiss = 0.4194
   Phi quartic = 0.3800, with sixth order = 0.4274
   jump-rate factor from magnetic slowing = 0.4674
Rough activation energy, paramagnetic: 2.6 eV
Rough relative magnetic increase at m = 1: 0.15
Slowing with the Weiss m equals the Phi ratio at 28.4 K below Tc
B*/B at fixed chemical potential, x = 0.20: 0.6525
B*/B at fixed chemical potential, x = 0.29: -0.5127
Tricritical composition: 0.2637
Tricritical temperature: 876.1 K
Smallest d2g/dx2 on x grid at 950 K: 0.1275 eV
Smallest d2g/dx2 on x grid at 900 K: 0.0729 eV
Smallest d2g/dx2 on x grid at 839.75 K: -0.0609 eV
bcc ratio v/xi0^3: 11.314
Fluctuation coefficient v/(8 pi xi0^3): 0.4502
Leading-term fluctuation estimate, 1 spin component(s): t = 0.0225, width 21 K
Leading-term fluctuation estimate, 3 spin component(s): t = 0.2026, width 193 K
Paramagnetic Phi with short-range order: 0.6088
Change of paramagnetic Phi by short-range order at this x: -3.3e-04
verified
```
